The height limit of a wide float zone: dropping the planar meniscus

A float zone is a column of melt held by surface tension between a growing crystal below and a feed rod above. Its meniscus is called planar when the curvature of the vertical section is kept and the curvature around the rod is dropped. The greatest zone height is then 2.67 √(γ/(ρg)), where γ is the surface tension, ρ the melt density and g the acceleration of gravity. The rod radius is absent from this result, and it returns in the first correction.

Premises and conventions

The melt is at rest, with uniform γ and ρ. Gravity acts along the axis, the surrounding gas has uniform pressure, and there is no magnetic pressure. The meniscus is axisymmetric and pinned to the edges of crystal and feed, both of radius R. It is vertical at the crystal edge and nowhere horizontal below the feed. At the feed it may become horizontal but may not turn further. The height limit means the greatest height for which such a static profile exists.

Measure lengths in units of the capillary length a = √(γ/(ρg)) and pressures in units of ρga = γ/a. Let z be the height above the crystal edge, x the outward displacement of the surface from the radius R, and h the zone height, so that the height in ordinary units is H = ah. Let θ be the angle of the profile from the vertical, positive where the surface leans outward as it rises, so that dx/dz = tan θ. The melt pressure exceeds the gas pressure by P at z = 0, and hence by P − z at height z. A wide zone is one with small ε = a/R.

1. Where the assumption enters

Predict: which of the two principal curvatures contains R, and what is its value where the surface is horizontal?

The vertical section has curvature −d(sin θ)/dz. The curvature around the rod is cos θ divided by the local radius 1/ε + x, so it contains R and vanishes on a horizontal surface. The Young–Laplace law sets the sum of the two equal to P − z:

d(sin θ)/dz = z − P + ε cos θ/(1 + εx).   (1)

Equal radii at the two ends require

∫₀ʰ tan θ dz = 0.   (2)

Call the last term of (1) the hoop term. The planar assumption consists in deleting it.

2. The planar limit

With ε = 0 and θ = 0 at z = 0, equation (1) integrates to

sin θ = z²/2 − Pz.   (3)

Predict: does the surface leave the crystal leaning inward or outward?

For P ≤ 0 it leans outward at every z > 0, and (2) cannot hold. So P is positive, and the surface leans inward up to a neck at z = 2P and outward above it. The least value of sin θ is −P²/2, so the premises require P < √2. The inward travel up to the neck is

N(P) = ∫ |tan θ| dz, from z = 0 to z = 2P.

Above the neck, (3) gives z − P = √(P² + 2 sin θ) and dz = cos θ dθ/(z − P). The outward travel available before the surface becomes horizontal is therefore

M(P) = ∫ sin θ dθ/√(P² + 2 sin θ), from θ = 0 to θ = π/2.

Predict: as P rises, what ends the growth of the zone height?

Raising P lowers sin θ at every z > 0, so the surface must climb farther before it returns to x = 0. Thus h rises with P. But N rises from zero while M falls, and the return requires N ≤ M. The tallest zone has N = M and a horizontal tangent at the feed. Solving N = M numerically gives P₀ = 0.9616, and setting sin θ = 1 in (3) gives

h₀ = P₀ + √(P₀² + 2) = 2.672.

3. Restoring the hoop term

Predict: if the hoop term had the same value at every height, would the limit change?

It would not. A constant in (1) is absorbed into P, which is free to adjust, and the same profiles result. Any change of height must come from the variation of the hoop term. The factor cos θ equals 1 at the crystal edge and at the neck, and it falls to 0 at the feed.

The planar height rises all the way to the bound set by the horizontal tangent, so we follow the profile with that tangent as ε grows from zero. Since tan θ diverges at the feed, we hold this point fixed by using the depth w = h − z as the variable. Also put k = h − P.

To first order in ε, we may replace 1 + εx by 1 in the hoop term, and θ by its planar value θ₀. Integrating (1) downward from sin θ = 1 at w = 0 gives

sin θ = 1 − kw + w²/2 − εD(w),   (4)

where

D(w) = ∫₀ʷ cos θ₀(w′) dw′,

sin θ₀ = 1 − k₀w + w²/2,   k₀ = h₀ − P₀ = 1.710.

Write k = k₀ + δk and h = h₀ + δh. Two conditions fix the two shifts: equal radii, and a vertical surface at the crystal edge, w = h.

Predict: the integral (2) now ends at w = h₀ + δh. Does the shift of this end contribute at first order?

It does not, because the integrand tan θ vanishes there. What remains is the change of the integrand at fixed w. By (4), sin θ changes by −w δk − εD(w), and the derivative of tan θ with respect to sin θ is 1/cos³θ. Condition (2) becomes

A δk + εB = 0,   (5)

with

A = ∫ w dw/cos³θ₀,   B = ∫ D(w) dw/cos³θ₀,

both taken from w = 0 to w = h₀. Near the feed, cos θ₀ varies as √w and D as w√w. The integrand of A therefore grows as 1/√w, that of B stays finite, and both integrals converge.

The second condition is sin θ = 0 at w = h. Expanding (4) there gives

(h₀ − k₀) δh − h₀ δk − εD(h₀) = 0.

With h₀ − k₀ = P₀, and δk = −εB/A from (5), the result is

δh = cε,   c = [D(h₀) − h₀B/A]/P₀.   (6)

Predict: what should (6) give for a constant hoop term?

It should give zero, and it does. Replacing cos θ₀ by 1 in the definition of D makes D(w) = w, so that B = A and the bracket vanishes.

4. The sign of the correction

Predict: does the curvature around the rod raise the limit or lower it?

The two terms of (6) compete. At fixed k, the hoop term lowers sin θ, so the surface comes back to the vertical at a greater depth. Restoring equal radii then calls for a smaller k, which shortens the zone. Numerical integration gives A = 4.470 and B = 3.809, so the terms in the bracket are

D(h₀) = 2.420,   h₀B/A = 2.277.

The first is larger, and c = 0.149 is positive. To first order in a/R, under the premises above, the limit is raised to

H = h₀a + ca²/R = 2.67 √(γ/(ρg)) + 0.149 γ/(ρgR).   (7)

5. A wide silicon zone under lunar gravity

Represent molten silicon by a model melt with the assumed round values γ = 0.75 N/m and ρ = 2500 kg/m³. The lengths below belong to this model. Take R = 150 mm and lunar gravity, g = 1.62 m/s². Then a = 13.6 mm and ε = 0.0907, and the planar limit is H₀ = h₀a = 36.4 mm.

Predict: the hoop pressure γ/R is 3.4 percent of the hydrostatic head ρgH₀. Is that also the relative change in height?

That pressure ratio is ε/h₀, whereas (7) gives a relative change of cε/h₀. The near cancellation in (6) leaves less than a fifth of the pressure estimate. The first-order correction is

ΔH = ca²/R = 0.18 mm,

which is 0.50 percent of H₀. The corrected limit is 36.5 mm.

Predict: for the same melt and radius at g = 9.81 m/s², how does the correction change?

By (7), ΔH varies as 1/g and H₀ as 1/√g, so their ratio varies as 1/√g. At the higher gravity H₀ is 14.8 mm and ΔH is 0.030 mm, or 0.21 percent. Going to lunar gravity multiplies the correction by 6.06 and its relative size by 2.46.

The first-order term is below one percent of the planar height when R exceeds 100ca/h₀. For the model melt under lunar gravity this radius is 76 mm, and the chosen zone is wider than that.